\paragraph{On ``a cubic many-valley semiconductor''.}
The system is a model p-type semiconductor with four equivalent hole valleys, whose axes $\hat{\mathbf a}_i$ lie along the four body diagonals of the cubic cell. Each valley is a full ellipsoid holding $n_v=n/4$ of the $n$ holes per volume. Units are SI, the charge is $q=+e$, and $\mathbf B$ and the current lie along $z$. With momentum $\mathbf p$ measured from the valley centre and hole energy measured into the band,
\begin{equation}
\varepsilon=\frac{\mathbf p\cdot M^{-1}\mathbf p}{2},\qquad \mathbf p=M\mathbf v,\qquad M=m_t\mathbf 1+(m_l-m_t)\,\hat{\mathbf a}\hat{\mathbf a}^{T},\qquad \kappa=m_l/m_t .
\end{equation}
Let $c$ be the cosine of the angle between valley axis and field. Then
\begin{equation}
m_{zz}=m_t\,[1+(\kappa-1)c^2],\qquad (M^{-1})_{zz}=\frac{\kappa-(\kappa-1)c^2}{\kappa m_t}.
\label{geo}
\end{equation}
For $\mathbf B$ along a cube edge all four valleys have $c^2=1/3$. For $\mathbf B$ along a body diagonal one has $c^2=1$ and three have $c^2=1/9$. The symbol $m_{zz}$ means the element of the mass tensor, not the reciprocal of $(M^{-1})_{zz}$.

\paragraph{On ``$\rho_{zz}=1/\sigma_{zz}$''.}
A tensor inverse does not reduce to a reciprocal in general. Here a quarter turn about the cube edge, or a third of a turn about the body diagonal, maps the set of valleys onto itself and leaves $\mathbf B$ unchanged. The pair $(\sigma_{xz},\sigma_{yz})$ must therefore equal its own rotated copy, so it vanishes, and likewise $(\sigma_{zx},\sigma_{zy})$. Hence $\rho_{zz}=1/\sigma_{zz}$ at every field along these two axes.

\paragraph{On ``the Boltzmann equation gives''.}
Let the relaxation time $\tau(\varepsilon)$ be the same function in all valleys. To first order in $\mathbf E$, write $f=f_0+(-f_0')\varphi$, where the prime is $d/d\varepsilon$. The magnetic force does no work, so $f_0'$ is constant along its orbits and
\begin{equation}
\frac{\varphi}{\tau}+q(\mathbf v\times\mathbf B)\cdot\frac{\partial\varphi}{\partial\mathbf p}=q\,\mathbf E\cdot\mathbf v .
\label{be}
\end{equation}
With $\eta$ the number of states, spin included, per unit volume of phase space, the current of a valley is $\mathbf J=q\eta\int\mathbf v(-f_0')\varphi\,d^3p$. For a function $g(\varepsilon)$ with convergent averages,
\begin{equation}
\eta\int(-f_0')\,g\,v_ip_j\,d^3p=\delta_{ij}\,n_v\langle g\rangle,\qquad
\langle g\rangle=\frac{\int_0^\infty\varepsilon^{3/2}(-f_0')\,g\,d\varepsilon}{\int_0^\infty\varepsilon^{3/2}(-f_0')\,d\varepsilon}.
\label{mom}
\end{equation}
To prove this, put $G(\varepsilon)=\int_\varepsilon^\infty g(-f_0')\,d\varepsilon'$. Then $\partial G/\partial p_i=-g(-f_0')v_i$, and integration by parts turns the left side into $\delta_{ij}\,\eta\int G\,d^3p$. For $g=1$ this is $\delta_{ij}n_v$, since $G=f_0$. With $d^3p\propto\sqrt{\varepsilon}\,d\varepsilon$, a second integration by parts, $\int\sqrt{\varepsilon}\,G\,d\varepsilon\propto\int\varepsilon^{3/2}(-f_0')\,g\,d\varepsilon$, gives the stated average.

\paragraph{First derivation: on ``only the orbit-averaged $v_z$ survives''.}
Along an orbit, $d\mathbf p/dt=q\mathbf v\times\mathbf B$, and the second term of \eqref{be} is $d\varphi/dt$. The bounded solution for $\mathbf E\parallel z$ is
\begin{equation}
\varphi=qE\int_{-\infty}^{0}v_z(t)\,e^{t/\tau}dt
=\frac{qE}{1-e^{-T/\tau}}\int_{-T}^{0}v_z(t)\,e^{t/\tau}dt .
\label{path}
\end{equation}
The second form sums the geometric series of identical past periods $T$. The orbit's shape does not depend on $B$, and its speed in momentum space is proportional to $B$, so $T\propto1/B$. As $T/\tau\to0$, the exponential in the last integral tends to 1 and the prefactor to $qE\tau/T$. Thus
\begin{equation}
\varphi\to qE\,\tau\,\bar v_z,\qquad \bar v_z=\frac1T\int_{-T}^{0}v_z\,dt .
\end{equation}

The average follows without solving for the orbit. The orbit is closed, so the mean of $d\mathbf p/dt$ is zero, which gives $\bar{\mathbf v}\times\mathbf B=0$ and $\bar{\mathbf v}=(0,0,\bar v_z)$. The component $p_z$ is conserved. Averaging the $z$ component of $\mathbf p=M\mathbf v$ yields
\begin{equation}
p_z=m_{zz}\bar v_z,\qquad \bar v_z=p_z/m_{zz}.
\end{equation}
By \eqref{path}, $|\varphi|\le|qE|\tau\max|v_z|$ at every field. When $\langle\tau\rangle$ is finite, this bound lets the limit be taken inside the current integral. Relation \eqref{mom} with $g=\tau$ then gives, per valley,
\begin{equation}
\sigma_{zz}(\infty)=\frac{n_vq^2\langle\tau\rangle}{m_{zz}},\qquad
\sigma_{zz}(0)=n_vq^2\langle\tau\rangle\,(M^{-1})_{zz}.
\end{equation}
The second result uses $\varphi=qE\tau v_z$ at $B=0$ and $v_z=\sum_j(M^{-1})_{zj}p_j$.

The mean of $c^2$ over the valleys is $1/3$ for both axes, so \eqref{geo} gives the summed conductivities
\begin{align}
\sigma_0&=\frac{nq^2\langle\tau\rangle}{m_t}\,\frac{2\kappa+1}{3\kappa},\\
\sigma_\infty^{\mathrm{edge}}&=\frac{nq^2\langle\tau\rangle}{m_t}\,\frac{3}{\kappa+2},\\
\sigma_\infty^{\mathrm{diag}}&=\frac{nq^2\langle\tau\rangle}{4m_t}\left(\frac{1}{\kappa}+\frac{3}{(\kappa+8)/9}\right)=\frac{nq^2\langle\tau\rangle}{m_t}\,\frac{7\kappa+2}{\kappa(\kappa+8)} .
\end{align}
Dividing,
\begin{equation}
\left.\frac{\rho_\infty}{\rho_0}\right|_{\mathrm{edge}}=\frac{(2\kappa+1)(\kappa+2)}{9\kappa},\qquad
\left.\frac{\rho_\infty}{\rho_0}\right|_{\mathrm{diag}}=\frac{(2\kappa+1)(\kappa+8)}{3(7\kappa+2)} .
\label{res}
\end{equation}
The factor $\langle\tau\rangle$ has cancelled, and with it the energy dependence of $\tau$.

\paragraph{Second derivation: on ``solve for arbitrary field, then let $B$ grow''.}
Try $\varphi=\mathbf p\cdot\mathbf w(\varepsilon)$ in \eqref{be}. Differentiating $\mathbf w$ produces a term along $\mathbf v$, which $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$ removes. Since $(\mathbf v\times\mathbf B)\cdot\mathbf w=\mathbf v\cdot(\mathbf B\times\mathbf w)$, the equation holds for every $\mathbf v$ on the energy surface if
\begin{equation}
M\mathbf w+q\tau\,\mathbf B\times\mathbf w=q\tau\,\mathbf E .
\end{equation}
This is a three-by-three linear system. With $s=q\tau B$, $D=\det M$ and $\Delta=m_{xx}m_{yy}-m_{xy}^2$, its matrix has determinant $D+s^2m_{zz}$ and $zz$ cofactor $\Delta+s^2$. For $\mathbf E\parallel z$,
\begin{equation}
\frac{w_z}{q\tau E}=\frac{\Delta+s^2}{D+s^2m_{zz}}
=\frac1{m_{zz}}+\frac{\delta}{1+\omega^2\tau^2},
\label{lor}
\end{equation}
where
\begin{equation}
\omega=qB\sqrt{\frac{m_{zz}}{D}},\qquad
\delta=\frac{\Delta}{D}-\frac1{m_{zz}}=\frac{(\kappa-1)^2c^2(1-c^2)}{m_t\kappa\,[1+(\kappa-1)c^2]}\ge0 .
\end{equation}
The last form follows from $D=\kappa m_t^3$ and $\Delta=D(M^{-1})_{zz}$ with \eqref{geo}. Relation \eqref{mom} gives $J_z=qn_v\langle w_z\rangle$, hence
\begin{equation}
\sigma_{zz}(B)=\frac{nq^2}{4}\sum_{i=1}^{4}\left\langle\frac{\tau}{m_{zz,i}}+\frac{\delta_i\,\tau}{1+\omega_i^2\tau^2}\right\rangle .
\label{full}
\end{equation}
The second term falls steadily to zero as $B$ grows, so $\rho_{zz}$ rises to a finite limit for $\kappa\ne1$. A valley with its axis along $\mathbf B$ has $\delta=0$ and takes no part in the rise.

At $B=0$ the sum contains $1/m_{zz,i}+\delta_i$, and at $B\to\infty$ it contains $1/m_{zz,i}$. The ratio is therefore $1+\sum_i\delta_i/\sum_i(1/m_{zz,i})$. With an overline for the mean over the valleys,
\begin{align}
\text{edge}:\quad \overline{\delta}&=\frac{1}{m_t}\,\frac{2(\kappa-1)^2}{3\kappa(\kappa+2)},&
\overline{1/m_{zz}}&=\frac{1}{m_t}\,\frac{3}{\kappa+2},\\
\text{diagonal}:\quad \overline{\delta}&=\frac{1}{m_t}\,\frac{2(\kappa-1)^2}{3\kappa(\kappa+8)},&
\overline{1/m_{zz}}&=\frac{1}{m_t}\,\frac{7\kappa+2}{\kappa(\kappa+8)} .
\end{align}
Thus
\begin{equation}
\left.\frac{\rho_\infty}{\rho_0}\right|_{\mathrm{edge}}=1+\frac{2(\kappa-1)^2}{9\kappa},\qquad
\left.\frac{\rho_\infty}{\rho_0}\right|_{\mathrm{diag}}=1+\frac{2(\kappa-1)^2}{3(7\kappa+2)} .
\end{equation}
Expanding the products in \eqref{res} gives the same expressions.

\paragraph{On ``independent of the energy dependence of $\tau$''.}
The independence belongs to the limit. For an assumed $\kappa=10$, the limiting ratios are 2.80 for the cube edge and 1.75 for the body diagonal. Take 77 K, an assumed chemical potential $\mu=20$ meV above the hole band edge, and assumed laws $\tau\propto\varepsilon^{r}$. At the field along the cube edge where $\omega\tau(\mu)=1$, equation \eqref{full} gives $\rho_{zz}/\rho_0=1.41$ for $r=-0.5$ and 2.00 for $r=1.5$. The approach to saturation thus depends on $r$, while the end point does not.

\paragraph{On ``high field'' in the semiclassical regime.}
High field means $\omega\tau\gg1$. The classical treatment is restricted here, by choice, to $\hbar\omega\le k_BT$, which caps $\omega\tau$ at $k_BT\tau/\hbar$. For an energy-independent $\tau$ and $\mathbf B$ along a cube edge, equation \eqref{lor} puts $\sigma_{zz}$ midway between its two limits at $\omega\tau=1$, that is, at
\begin{equation}
B_h=\frac{m_t}{q\tau}\sqrt{\frac{3\kappa}{\kappa+2}},\qquad
\frac{\rho_{zz}}{\rho_\infty}=\left[1+\frac{\rho_\infty/\rho_0-1}{1+\omega^2\tau^2}\right]^{-1}.
\end{equation}
With an assumed $m_t=0.03\,m_e$, the same $\kappa$ at both temperatures, and the assumed $\tau$ of the second column, the model gives:

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $\tau$ (ps) & $B_h$ (T) & $B$ at cap (T) & $\rho_{zz}/\rho_\infty$ at cap\\
\hline
4 & 20 & 0.0135 & 0.141 & 0.984\\
77 & 1 & 0.270 & 2.72 & 0.983
\end{tabular}
\end{center}

\paragraph{On what each route assumes.}
Both routes assume a weak uniform electric field, classical motion, equally filled valleys, one function $\tau(\varepsilon)$ for all of them, and a finite $\langle\tau\rangle$. Both use the rotation symmetry about $\mathbf B$ to replace $\rho_{zz}$ by $1/\sigma_{zz}$.

The first route also assumes closed orbits and $T\ll\tau$. Its step $\varphi\to qE\tau\bar v_z$ does not use the ellipsoidal shape, which enters through $\mathbf p=M\mathbf v$ when $\bar v_z$ is evaluated. It yields the two end points but not the curve between them.

The second route assumes the quadratic energy from its first line, because the trial form $\mathbf p\cdot\mathbf w(\varepsilon)$ relies on $\mathbf p=M\mathbf v$ with constant $M$. It needs no orbit, period or time average, and it gives $\sigma_{zz}$ at every field within the common premises.